\section*{Sommerfeld and Brillouin precursors in a dispersive dielectric}

\subsection*{Model and result}

A sine wave switched on at the face of a dispersive dielectric sends two transients into it, called precursors. One begins at a front that moves at the vacuum speed of light $c$. The other travels at the speed set by the static refractive index.

Let the medium fill $z>0$ and be linear, homogeneous and nonmagnetic, with one damped resonance (the Lorentz model). For a plane wave, let $E(z,t)$ be the transverse electric field and $p(z,t)$ the polarization divided by $\varepsilon_0$, both in units of the signal amplitude. Maxwell's equations and the oscillator equation give
\begin{equation}\label{eq:model}
c^2\partial_z^2E-\partial_t^2E=\partial_t^2p,\qquad
\partial_t^2p+\gamma\,\partial_tp+\omega_0^2p=\omega_p^2E .
\end{equation}
Here $\omega_0$ is the resonance frequency, $\omega_p$ is the plasma frequency that measures its strength, and $\gamma$ is the damping rate, with $0<\gamma<2\omega_0$. All frequencies are angular. The medium is at rest for $t<0$, no wave arrives from $z=\infty$, and the field just inside the face is
\begin{equation}\label{eq:signal}
E(0,t)=f(t)=\sin(\omega_ct)\,\theta(t),
\end{equation}
where $\omega_c>0$ is the carrier frequency and $\theta$ is the unit step. Define
\begin{equation}\label{eq:front-defs}
\tau=t-\frac{z}{c},\qquad \xi=\frac{\omega_p^2z}{2c},
\end{equation}
\begin{equation}\label{eq:slow-defs}
n_0=\sqrt{1+\frac{\omega_p^2}{\omega_0^2}},\qquad
T=t-\frac{n_0z}{c},\qquad
D=\frac{\gamma\,\omega_p^2}{2n_0c\,\omega_0^4}.
\end{equation}

The field vanishes for $\tau<0$. For $z\to\infty$ with $x=\xi\tau>0$ fixed, its leading term is the \emph{Sommerfeld precursor}
\begin{equation}\label{eq:S}
E_S=\omega_c\sqrt{\frac{\tau}{\xi}}\;J_1\!\left(2\sqrt{\xi\tau}\right),
\end{equation}
where $J_m$ is the Bessel function of the first kind. For $z\to\infty$ with $y=T/\sqrt{Dz}$ fixed, its leading term is the \emph{Brillouin precursor}
\begin{equation}\label{eq:B}
E_B=\frac{1}{\omega_c\sqrt{4\pi Dz}}\exp\!\left(-\frac{T^2}{4Dz}\right).
\end{equation}

The derivative of $\sqrt{x}\,J_1(2\sqrt{x})$ is $J_0(2\sqrt{x})$. The first maximum of $E_S$ therefore lies at $x$ = 1.446 and has a height of 0.624 times $\omega_c/\xi$, which falls as $1/z$. The pulse $E_B$ peaks at $t=n_0z/c$, has the root-mean-square duration $\sqrt{2Dz}$, and its height falls as $z^{-1/2}$.

\subsection*{Route 1: contour integral and saddle points}

\paragraph{Transfer function.}
Take the Laplace transform $\tilde E(z,s)=\int_0^\infty E\,e^{-st}dt$, so that a real frequency $\omega$ corresponds to $s=-i\omega$. Equations~\eqref{eq:model} become $\tilde p=(n^2-1)\tilde E$ and $c^2\partial_z^2\tilde E=s^2n^2\tilde E$, with
\begin{equation}\label{eq:index}
n(s)=\sqrt{1+\frac{\omega_p^2}{s^2+\gamma s+\omega_0^2}} .
\end{equation}
We take the principal root, so $n(0)=n_0$ and $n(\infty)=1$. The outgoing solution is $\tilde E=\tilde f\,e^{-snz/c}$, with $\tilde f=\omega_c/(s^2+\omega_c^2)$. Inversion along a vertical line in $\mathrm{Re}\,s>0$ gives
\begin{equation}\label{eq:bromwich}
E(z,t)=\frac{1}{2\pi i}\int\frac{\omega_c}{s^2+\omega_c^2}
\exp\!\left[st-\frac{z}{c}\,s\,n(s)\right]ds .
\end{equation}
The integrand has poles at $\pm i\omega_c$ and two cuts, the segments of the line $\mathrm{Re}\,s=-\gamma/2$ on which $n^2$ is negative. All lie in the disc $|s|\le\Omega$, where $\Omega$ is the larger of $\omega_c$ and $\sqrt{\omega_0^2+\omega_p^2}$.

\paragraph{The front.}
For large $|s|$, $n=1+\omega_p^2/(2s^2)-\gamma\omega_p^2/(2s^3)+\dots$, and the exponent is
\begin{equation}\label{eq:high}
st-\frac{z}{c}\,s\,n=s\tau-\frac{\xi}{s}+\frac{\gamma\xi}{s^2}+O\!\left(\frac{\xi}{s^3}\right).
\end{equation}
For $\tau<0$ we close the path to the right, where there is no singularity, and obtain $E=0$.

For $\tau>0$ we close it to the left and contract it to a circle around all the singularities. The first two terms of \eqref{eq:high} have saddle points at $s=\pm i\sqrt{\xi/\tau}$. At fixed $x$ their distance from the origin, $\xi/\sqrt{x}$, grows with $z$ and eventually exceeds $\Omega$, so the circle can pass through them. Put
\begin{equation}
s=\sqrt{\xi/\tau}\;e^{i\vartheta},\qquad -\pi\le\vartheta\le\pi .
\end{equation}
As $z\to\infty$ the exponent tends uniformly to $2i\sqrt{x}\sin\vartheta$, and $\tilde f$ can be replaced by $\omega_c/s^2$. With $ds=is\,d\vartheta$,
\begin{equation}
E\simeq\omega_c\sqrt{\frac{\tau}{\xi}}\;\frac{1}{2\pi}\int_{-\pi}^{\pi}
e^{\,2i\sqrt{x}\sin\vartheta-i\vartheta}\,d\vartheta .
\end{equation}
The integral divided by $2\pi$ is Bessel's integral for $J_1(2\sqrt{x})$, which proves \eqref{eq:S}.

\paragraph{The low-frequency saddle.}
Now write the exponent as $sT+z\phi(s)$, with $\phi=s\,[n_0-n(s)]/c$. Near $s=0$,
\begin{equation}
n^2=n_0^2-\frac{\gamma\omega_p^2}{\omega_0^4}\,s
-\frac{\omega_p^2(\omega_0^2-\gamma^2)}{\omega_0^6}\,s^2+\dots
\end{equation}
Taking the root gives
\begin{equation}\label{eq:low}
\phi=Ds^2+Bs^3+O(s^4),\qquad
B=\frac{1}{2n_0c}\left[\frac{\omega_p^2(\omega_0^2-\gamma^2)}{\omega_0^6}+c^2D^2\right].
\end{equation}
The exponent thus has a saddle at $s\simeq-T/(2Dz)$, which passes through zero frequency at $t=n_0z/c$.

To see that this saddle dominates, note that $\mathrm{Im}\,n(-i\omega)$ has the sign of $\omega$ when $\gamma>0$. Hence $\mathrm{Re}\,\phi=-\omega\,\mathrm{Im}\,n/c$ is negative on the imaginary axis away from the origin. At large $|s|$, $\mathrm{Re}\,\phi$ approaches $(n_0-1)\,\mathrm{Re}\,s/c$, which is negative to the left of the axis. We can therefore let the path follow the axis for $|\omega|<\omega_c/2$ and run slightly to its left elsewhere, with $\mathrm{Re}\,\phi$ below a negative constant on these outer parts.

The outer parts fall exponentially with $z$, because $\tilde f$ is integrable along them and $|e^{sT}|$ grows at most exponentially in $\sqrt{z}$. Moving the path across the poles adds the carrier wave, whose amplitude $e^{-\alpha z}$ also falls exponentially, with $\alpha=\omega_c\,\mathrm{Im}\,n(-i\omega_c)/c$.

On the central part put $s=iq/\sqrt{Dz}$. As $z\to\infty$ at fixed $y$, the exponent tends to $iqy-q^2$, the factor $\tilde f$ tends to $1/\omega_c$, and the limits of $q$ recede to infinity:
\begin{equation}
E\simeq\frac{1}{2\pi\omega_c\sqrt{Dz}}\int_{-\infty}^{\infty}e^{\,iqy-q^2}\,dq
=\frac{e^{-y^2/4}}{\omega_c\sqrt{4\pi Dz}} .
\end{equation}
This is \eqref{eq:B}.

\subsection*{Route 2: scaling in the time domain}

This route works on \eqref{eq:model} directly. For each precursor we move with the pulse and order the terms by a small scale parameter $\eta$.

\paragraph{The front.}
Substituting $\partial_t^2p$ from the oscillator equation into the wave equation adds no second derivative to the vacuum wave operator. The system is therefore hyperbolic with signal speed $c$, and $E=0$ for $\tau<0$. In the variables $(z,\tau)$ the derivative $\partial_z$ becomes $\partial_z-c^{-1}\partial_\tau$, so
\begin{equation}
c^2\partial_z^2E-2c\,\partial_z\partial_\tau E=\partial_\tau^2p .
\end{equation}
Let $z$ be of order $1/\eta$ and $\tau$ of order $\eta$, which keeps $x$ fixed. The first term is then smaller than the second by $\eta^2$. In the oscillator equation the damping and restoring terms are smaller than the inertial term by $\eta$ and $\eta^2$. The charges thus respond as if free, $\partial_\tau^2p=\omega_p^2E$, and with $\xi$ as the distance variable
\begin{equation}\label{eq:goursat}
\partial_\xi\partial_\tau E=-E .
\end{equation}

On this time scale the signal is the ramp $E=\omega_c\tau$ at $\xi=0$. Integrating \eqref{eq:goursat} across $\tau=0$ shows that a jump of $E$ at the front is independent of $\xi$. The ramp has no jump, so $E=0$ at $\tau=0$. Integration over both variables now gives
\begin{equation}
E(\xi,\tau)=\omega_c\tau-\int_0^\xi\!\!\int_0^\tau E(\xi',\tau')\,d\tau'\,d\xi' .
\end{equation}
Iterate, starting from $\omega_c\tau$. Each step turns $\xi^k\tau^{k+1}$ into $-\xi^{k+1}\tau^{k+2}/[(k+1)(k+2)]$, so
\begin{equation}
E=\omega_c\tau\sum_{k=0}^{\infty}\frac{(-\xi\tau)^k}{k!\,(k+1)!} .
\end{equation}
This is the power series of \eqref{eq:S}. The solution is unique: a difference of two solutions that is bounded by $M$ is, after $k$ iterations, bounded by $M(\xi\tau)^k/(k!)^2$, which tends to zero.

\paragraph{The slow pulse.}
In the variables $(z,T)$ the wave equation reads
\begin{equation}\label{eq:moving}
c^2\partial_z^2E-2n_0c\,\partial_z\partial_TE+(n_0^2-1)\,\partial_T^2E=\partial_T^2p .
\end{equation}
Let $T$ be of order $1/\eta$ and $z$ of order $1/\eta^2$, which keeps $y$ fixed. The restoring term now dominates the oscillator equation, and one iteration gives a polarization that lags the field:
\begin{equation}
p=(n_0^2-1)E-\frac{\gamma\omega_p^2}{\omega_0^4}\,\partial_TE+O(\eta^2E).
\end{equation}
Insert this in \eqref{eq:moving}. The terms of order $\eta^2$ cancel, and $c^2\partial_z^2E$ is of order $\eta^4$. At order $\eta^3$ there remains $\partial_z\partial_TE=D\,\partial_T^3E$. Integrating once, with the slow field vanishing far ahead of the pulse, we obtain
\begin{equation}\label{eq:diffusion}
\partial_zE=D\,\partial_T^2E .
\end{equation}
This is a diffusion equation in which the pulse spreads in time as it advances in distance.

To fix its strength, let $G(z,t)$ be the impulse response, the solution of \eqref{eq:model} with $G(0,t)=\delta(t)$. Assume that it dies out at late times, together with its polarization. Integrating the wave equation over all time gives $\partial_z^2\int G\,dt=0$, and the solution bounded in $z$ is $\int G\,dt=1$. We assign this unit area to the slow pulse, starting from a point source at $z=0$, $T=0$. On the slow scale $G$ is then the Green's function of \eqref{eq:diffusion},
\begin{equation}
G\simeq\frac{1}{\sqrt{4\pi Dz}}\exp\!\left(-\frac{T^2}{4Dz}\right).
\end{equation}

The slope of the signal \eqref{eq:signal} jumps by $\omega_c$ at $t=0$, so $f''+\omega_c^2f=\omega_c\delta(t)$. Linearity and time invariance carry this relation to every depth:
\begin{equation}
\partial_t^2E+\omega_c^2E=\omega_cG .
\end{equation}
For the slow field the first term is smaller than the second by $\eta^2$. Hence $E\simeq G/\omega_c$, which is \eqref{eq:B}. The $z^{-1/2}$ law follows from a fixed area $1/\omega_c$ spread over a duration that grows as $z^{1/2}$.

\subsection*{What each route assumes}

\paragraph{Shared premises.}
Both routes use the linear medium \eqref{eq:model} at all frequencies, a plane wave in a half-space initially at rest, and the abrupt start \eqref{eq:signal}. Both take $z$ large at fixed $x$ or fixed $y$. The front formula contains neither $\gamma$ nor $\omega_0$. The Gaussian needs loss, since $D$ vanishes with $\gamma$.

\paragraph{Route 1.}
This route rests on the analytic properties of $n(s)$. For the front it needs the expansion \eqref{eq:high} on a circle far outside the singularities, $\sqrt{\xi/\tau}\gg\Omega$. The first term dropped from the exponent has modulus $\gamma\tau$ there, so it also needs $\gamma\tau\ll1$.

For the slow pulse it needs $n$ analytic at $s=0$, $D>0$, and absorption at every nonzero real frequency. The cubic term dropped from the exponent has modulus $|q|^3\sqrt{z_B/z}$, where $z_B=B^2/D^3$. Dropping it, replacing $\tilde f$ by $1/\omega_c$ and omitting the carrier require, in turn,
\begin{equation}\label{eq:conditions}
z\gg z_B,\qquad \omega_c^2Dz\gg1,\qquad e^{-\alpha z}\ll\frac{1}{\omega_c\sqrt{4\pi Dz}} .
\end{equation}

\paragraph{Route 2.}
This route needs no complex plane. It assumes instead that the field has a limit on each of the two scales and that its derivatives have the orders assigned to them. For the slow pulse it further assumes that the slow field vanishes far ahead, that $G$ dies out and passes its whole area to that pulse, and that the carrier and other fast oscillations have decayed near $T=0$. Route 1 derives this decay from the sign of $\mathrm{Re}\,\phi$.

\paragraph{The premises in numbers.}
Take a model oxide with the assumed parameters $\hbar\omega_0$ = 10 eV, $\hbar\omega_p$ = 12 eV and $\hbar\gamma$ = 2 eV, driven at $\hbar\omega_c$ = 5 eV. The results belong to this model: $n_0$ = 1.56, $D$ = 0.0202 fs$^2$/$\mu$m, $z_B$ = 4.99 $\mu$m and $1/\alpha$ = 0.534 $\mu$m. The depths in the table satisfy \eqref{eq:conditions}.

The ratio $r_S$ is the integral \eqref{eq:bromwich}, evaluated numerically around a circle at the first maximum of $E_S$, divided by $E_S$. The ratio $r_B$ is its central part $|q|\le5$ at $T=0$, divided by $E_B$. Both use the unexpanded $n(s)$ and $\tilde f(s)$.

\begin{center}
\begin{tabular}{ccccc}
\hline
$z$ ($\mu$m) & first maximum of $E_S$ (ppm) & $r_S$ & peak of $E_B$ (\%) & $r_B$ \\
\hline
100 & 85.5 & 1.000030 & 2.61 & 0.966 \\
400 & 21.4 & 1.000008 & 1.31 & 0.990 \\
1600 & 5.35 & 1.000002 & 0.653 & 0.997 \\
\hline
\end{tabular}
\end{center}

Both ratios approach 1 as the depth grows. Each fourfold increase in depth divides the first Sommerfeld maximum by four and the Brillouin peak by two.